Sample conductance from two temperature rises in a suspended-bridge measurement

**Problem**

Two thin islands hang side by side in vacuum, each held by a set of long legs to a frame at temperature T₀ = 300 K. A wire, the sample, bridges the gap between them. An electric current heats one island, the heater. Some of its heat passes through the wire to the other island, the sensor, and from there through the sensor legs to the frame. Both islands carry resistance thermometers.

In steady state the heater reads a rise Th = 8 K above the frame and the sensor a rise Ts = 2 K. All legs of the sensor island together have the thermal conductance Gb = 100 nW/K. Show that the conductance G of the sample is 33 nW/K, and find what this number includes and how far it can be trusted.

The symbols Th and Ts denote rises above T₀, not absolute temperatures. A conductance is a heat flow divided by the temperature difference that drives it. The given rises are read as 8.0 K and 2.0 K; the accuracy this requires is examined at the end.

**First estimate by scaling**

The sensor legs carry a heat of order Gb Ts to the frame, and this heat came through the sample. The sensor is much closer to the frame temperature than to the heater temperature, so as a first guess the whole heater rise may be taken as the difference across the sample:

G ~ Gb Ts/Th = 100 nW/K × 2/8 = 25 nW/K.

The estimate says that the sample conducts less well than the sensor legs, by about the ratio of the two rises. It rests on Ts ≪ Th. Here Ts/Th = 1/4, which is not very small, so a correction of some tens of per cent is to be expected. Its sign is also clear: the true difference across the sample is smaller than Th, so the true conductance is larger than the estimate.

**Exact solution of the model**

The model has three assumptions. The temperatures no longer change with time. The sample is the one source of heat for the sensor island, and the sensor legs are its one outlet. Each island has a single temperature, the one its thermometer reads.

Consider first one sensor leg of length L, cross-section A and conductivity k. Let x run from the island to the frame and let θ(x) be the local rise. Without heating or surface loss, the same heat passes every cross-section, so kA dθ/dx is constant and θ is linear:

θ(x) = Ts (1 − x/L).

The heat leaving the island through this leg is

−kA dθ/dx = (kA/L) Ts.

All sensor legs start at the same rise and end at the same frame, so their conductances kA/L add up to Gb. The heat leaving the sensor island is therefore

Q = Gb Ts = 100 nW/K × 2 K = 200 nW.

In steady state the island stores no further heat, so the sample must deliver the same 200 nW. The sample is driven by the difference between the islands, not by the heater rise above the frame:

Q = G (Th − Ts).

Equating the two expressions gives

G (Th − Ts) = Gb Ts,

and division by Th − Ts, which is positive here, gives

G = Gb Ts/(Th − Ts).

With the numbers of the problem,

G = 200 nW/(8 K − 2 K) = 200 nW/6 K = 33.3 nW/K,

which is 33 nW/K to two figures, as was to be shown.

Neither the heater power nor the conductance of the heater legs appears. They determine how hot the heater becomes, but once Th has been measured the sensor balance needs nothing more from that side.

The result is the conductance between the two islands. Heat passes from the heater through a contact of resistance Rc, then through the wire of resistance Rw, then through a second contact, taken equal to the first. The same Q crosses each part, and the temperature drops add:

Th − Ts = Q (Rc + Rw + Rc),

1/G = Rw + 2Rc.

For the present numbers 1/G = 6 K/200 nW = 30 K/µW. The two rises alone can't divide this total between wire and contacts.

**Comparison of estimate and solution**

The ratio of the exact result to the estimate is

[Gb Ts/(Th − Ts)]/[Gb Ts/Th] = Th/(Th − Ts) = 8/6 = 4/3.

The estimate of 25 nW/K is thus too low by 25% of the exact value. To see how it belongs to a limit, set r = Ts/Th and expand for r < 1:

G = Gb r/(1 − r) = Gb (r + r² + r³ + …).

The scaling estimate is the first term, 25 nW/K. The second term adds 6.25 nW/K and the third about 1.6 nW/K, so the sum approaches 33.3 nW/K from below. The fraction missing from the estimate, relative to the exact G, is r itself.

The same relation solved for r shows the physics of both limits. From G(Th − Ts) = Gb Ts one has G Th = (G + Gb) Ts, hence

r = Ts/Th = G/(G + Gb).

The device is a thermal voltage divider: the sample and the sensor legs stand in series between heater and frame. For a poor sample, G ≪ Gb, nearly the whole drop lies across the sample, r ≈ G/Gb, and the scaling estimate holds. For a very good sample, G ≫ Gb, the sensor follows the heater and r approaches one. The difference Th − Ts then becomes small, and the estimate, which can't exceed Gb, fails completely. The present case, r = 1/4, lies between these limits.

**The heater side and the calibration of Gb**

The value of Gb must come from somewhere. If the two islands have equal sets of legs, the heater power supplies it. Let the heater island receive the electric power Qh. The current reaches it through two of its legs, and each of these dissipates a power PL, spread uniformly along its length. In such a leg

kA d²θ/dx² + PL/L = 0, with θ(0) = Th and θ(L) = 0.

The solution is

θ(x) = Th (1 − x/L) + PL x(L − x)/(2kAL).

The second term vanishes at both ends, and its second derivative is −PL/(kAL), as required. Its slope at x = 0 is PL/(2kA). The heat leaving the island through this leg is therefore

−kA dθ/dx at x = 0 = (kA/L) Th − PL/2.

Half of the leg's own heat flows towards the island and half towards the frame. Summed over the heater legs, two of them heated, the outflow is Gb Th − PL. The heater balance reads

Qh = Gb Th − PL + G (Th − Ts).

By the sensor balance the last term equals Gb Ts. Moving PL to the left gives

Qh + PL = Gb (Th + Ts).

A heater power of 800 nW and 200 nW in each current-carrying leg fit the given rises: 800 + 200 = 1000 nW on the left, and 100 nW/K × 10 K = 1000 nW on the right. In an experiment one reads the relation the other way and finds Gb from the measured power and rises. Unlike the formula for G with known Gb, this calibration needs equal leg sets.

A numerical heat network of the device tests both relations. It has six legs per island, each of 16.67 nW/K, a wire of 27 K/µW and two contacts of 1.5 K/µW. With the powers above it returns rises of 8 K and 2 K. With total sample resistances of 7, 35 and 320 K/µW, the formula for G recovers the known conductance to within one part in a million, also when the heater legs conduct twice as well. In that altered device the power relation fails badly: Qh + PL exceeds Gb (Th + Ts) by 63% to 97% for these three samples.

**A real device of this kind**

The parameters are round values in the regime of silicon-nitride microbridges with platinum lines. Each leg is 300 µm long, 2 µm wide and 0.5 µm thick, with an effective conductivity of 5 W/(m K) for nitride and metal together. The islands are squares of 20 µm. If the wire is 4 µm long and 80 nm in diameter, its apparent conductivity is G times length over cross-section, or about 27 W/(m K). This is of the order of the tens of W/(m K) that are roughly typical of silicon nanowires of such a diameter near room temperature. A sensor rise as large as a quarter of the heater rise requires a fairly well-conducting sample; a poorer wire on the same legs gives a smaller signal.

Real devices depart from the model in two ways. Some effects change what the number G means; others change the heat balance of the sensor.

Contacts belong to the first group. If each contact has the assumed resistance of 1.5 K/µW, the wire alone has 30 − 3 = 27 K/µW, or 37 nW/K. The measured 33 nW/K is then still correct for the sample with its contacts, but it understates the wire. An island isn't perfectly uniform either. If the heat enters it over a patch of 2 µm by 2 µm, a two-dimensional solution gives 0.26 K/µW between the patch and the island mean. This is solved for the sensor island, where the heat enters at the patch and leaves through the legs. If the same value is taken as an estimate for the heater island, the two contribute about 1.7% of the total 30 K/µW, and the thermometers count this as part of the sample. The estimate is on the high side, because the heater releases its heat over its area and not only at the leg roots. The leg roots of the sensor island are also slightly cooler than the island mean. If Gb is the conductance of the legs alone, Gb Ts therefore overstates the heat flow, here by about 0.5% if the legs draw their heat from 2 µm patches inside the island and by about 0.7% if they draw it at the island edge.

Radiation belongs to the second group. For a small rise θ, with surroundings at the frame temperature, a surface of emissivity ε loses per unit area

εσ[(T₀ + θ)⁴ − T₀⁴] ≈ 4εσT₀³ θ = hθ,

where σ is the Stefan–Boltzmann constant. For a black surface at 300 K, h = 6.12 W/(m² K). A leg of perimeter p now obeys

kA d²θ/dx² = hpθ.

With m² = hp/(kA), the solution that equals Ts at the island and zero at the frame is

θ(x) = Ts sinh[m(L − x)]/sinh(mL),

and the heat it draws from the island, per kelvin of rise, is

kA m coth(mL) ≈ kA/L + hpL/3 for small mL.

The expansion uses coth z ≈ 1/z + z/3. To leading order the island pays for one third of the leg's surface at its own full rise. Take ε = 0.1 as an example, so that h = 0.612 W/(m² K). The true value depends on the film and its thickness; for half a micrometre of nitride it may be about twice as large, and the correction grows nearly in proportion. With p = 5 µm, six legs add about 1.8 nW/K, and the two faces of the island add about 0.5 nW/K. The outlet grows from 100 to 102.3 nW/K, and the same two rises then mean

G = 102.3 × 2/6 = 34.1 nW/K.

With black surfaces the outlet would be 122.6 nW/K and G would be 40.9 nW/K. The figure of 33 nW/K therefore stands if the stated Gb is the full outlet of the sensor island. If Gb was calculated from conduction in the legs alone, it is too small by the radiative part.

Calibration in place removes most of this error, because the measured power also feeds the radiation. The network, which uses the linearised loss hθ, shows this for black surfaces, with the sample held at 33.3 nW/K and the heating powers unchanged. The conduction-only Gb gives a G that is 18.5% below the true one, while the calibrated Gb gives one that is 0.87% above it.

The small remainder can be traced to the heated legs. Their own heat raises them above the frame by PL x(L − x)/(2kAL) at lowest order. The surface loss from this profile is hp times its integral over the leg. The integral of x(L − x) from 0 to L is L³/6, so the loss is

hp PL L²/(12kA) = PL (mL)²/12.

By symmetry each end of the leg gives up half of it. The two heated legs together thus bring PL (mL)²/12 less to the island than the calibration assumes. Here (mL)² = hpL²/(kA) ≈ 0.55, which makes about 9 nW out of 1000 nW, or 0.9%, in agreement with the network. With the full fourth-power law the warmer heater side also radiates slightly more per kelvin than the sensor side, and the error of the calibrated result for black surfaces grows from 0.9% to about 1.2%.

The other effects, as far as they are computed here, are smaller for these numbers:

- **Residual gas.** At 10⁻⁵ Torr molecules cross the device without meeting each other. Nitrogen that fully adopts the surface temperature gives a loss coefficient of 0.0016 W/(m² K), which changes the sensor outlet by 0.006%.
- **Radiation across the gap.** If all the radiation leaving one black edge reached the other, the facing edges would exchange 0.061 nW/K in the far field, about 0.2% of G. In ray optics this is an upper bound, because most of the radiation misses the opposite edge. But the edges are only 0.5 µm high, much less than the thermal wavelengths of about 10 µm at 300 K, and such thin edges can exchange more than ray optics allows, even in the far field. The gap of 4 µm is also shorter than these wavelengths, so near-field exchange may add to this. Neither wave effect is computed here.
- **Self-heating of the sensor.** A sensing current of 0.5 µA in 5 kΩ releases 1.25 nW in the island. If the smaller heat from the current leads is neglected, the balance becomes G(Th − Ts) + 1.25 nW = Gb Ts, so that G = 198.75/6 = 33.1 nW/K. If both rises are instead taken as changes between heater off and heater on, the constant 1.25 nW cancels in the subtraction.
- **Conductivity of the legs.** If k is proportional to absolute temperature, the mean conductivity of a sensor leg is that at its mean rise Ts/2. Its conductance exceeds the value at 300 K by Ts/(2T₀) = 2/600 = 0.33%, and G rises by the same fraction if Gb was given at 300 K. If Gb is calibrated in place, the warmer heater legs raise the calibrated value above that of the sensor legs, and G comes out about 0.8% too high.

The sample itself isn't at the frame temperature. For a uniform wire with equal contacts its mean rise is (8 + 2)/2 = 5 K, so the result belongs to 305 K.

**How well the two rises fix the result**

Take the logarithm of the formula:

ln G = ln Gb + ln Ts − ln(Th − Ts).

Small changes then obey

δG/G = δGb/Gb + δTs/Ts − (δTh − δTs)/(Th − Ts).

The two terms with δTs combine, because

1/Ts + 1/(Th − Ts) = Th/[Ts (Th − Ts)].

With a = Th/(Th − Ts) = 4/3 the result is

δG/G = δGb/Gb + a δTs/Ts − a δTh/Th.

For an independently known Gb, each relative error of a rise is amplified by 4/3, the ratio of the heater rise to the difference between the islands. An error common to both relative readings, such as a wrong temperature coefficient shared by the two thermometers, cancels if Gb is known independently. If Gb is calibrated from the same thermometers, it is proportional to 1/(Th + Ts) and carries this error into G. In that case G = (Qh + PL) Ts/(Th² − Ts²), and independent relative errors of the sensor and heater rises are multiplied by 17/15 and 32/15 instead of 4/3. Independent errors add in squares.

Suppose each rise is uncertain by 0.05 K and an independently known Gb by 2%, as standard deviations. The sensor contributes (4/3)(0.05/2) = 3.33%, and the heater contributes (4/3)(0.05/8) = 0.83%. Together with Gb,

√(3.33² + 0.83² + 2²) % = 3.98%,

or 1.3 nW/K. Random sampling of the full formula with the same errors also gives 3.98%, so the linear treatment is adequate here. With such readings the second figure of 33 nW/K is uncertain by about one unit, and a third figure would have no meaning.

The sensor term suggests how to choose the legs. For fixed Th and a fixed absolute error δTs, its size is δTs Th/[Ts(Th − Ts)]. The product Ts(Th − Ts) is largest at Ts = Th/2, which by the divider relation means Gb = G. Legs that conduct much better than the sample make the sensor signal small; legs that conduct much worse make the difference between the islands small. This rule concerns the sensor reading alone and assumes an independently known Gb; with Gb calibrated in place the best value shifts slightly, to about 1.06 G. Longer or thinner legs chosen to lower Gb also give radiation a larger share of the outlet, so calibration in place then matters more.

The main computed values are collected in the numerical output below.

Calculated quantities

```
heater rise: 8 K
sensor rise: 2 K
sensor beam conductance, all legs: 100 nW/K
one leg conductance: 16.67 nW/K
heat through sensor legs: 200 nW
difference across sample: 6 K
SAMPLE CONDUCTANCE: 33.33 nW/K
wrong value if divided by heater rise: 25 nW/K
total sample resistance: 30 K/uW
network heater rise: 8 K
network sensor rise: 2 K
heater island power: 800 nW
power in each current-carrying leg: 200 nW
Gb*(Th+Ts): 1000 nW
apparent wire conductivity: 26.5 W/(m K)
assumed resistance per contact: 1.5 K/uW
wire alone with these contacts: 37 nW/K
spreading resistance per island: 0.26 K/uW
two islands' spreading / total: 1.7 %
frame temperature: 300 K
black radiation coefficient: 6.12 W/(m2 K)
sensor outlet, emissivity 0.1: 102.3 nW/K
sample then: 34.1 nW/K
sensor outlet, black: 122.6 nW/K
sample then: 40.9 nW/K
black device, error with conduction-only Gb: -18.5 %
black device, error with Gb calibrated in place: 0.87 %
edge-to-edge far-field radiation: 0.061 nW/K
gas pressure: 1e-05 Torr
gas loss coefficient: 0.0016 W/(m2 K)
gas change of sensor outlet: 0.006 %
sensing current: 0.5 uA
sensor resistance: 5 kOhm
sensor self-heating: 1.25 nW
sample corrected for self-heating: 33.1 nW/K
leg conductance change for k proportional to T: 0.33 %
mean sample temperature: 305 K
assumed error of each rise: 0.05 K
assumed error of Gb: 2 %
error amplification Th/(Th-Ts): 1.333 (no unit)
share of error from sensor rise: 3.33 %
share of error from heater rise: 0.833 %
combined relative error, formula: 3.98 %
combined relative error, sampled: 3.98 %
combined error of sample: 1.3 nW/K
```
